# Space-Charge-Limited Current in a Trap-Free Insulator: The Mott-Gurney Law: a numerical check

```python
# Result under test: J = 9 epsilon mu V^2 / (8 L^3).
# J: current density; epsilon: permittivity; mu: mobility;
# V: voltage across the film; L: film thickness.
# One carrier species, no traps, a plentiful contact, negligible diffusion.
# Carriers are counted as positive; for electrons the signs reverse.
# Drift calculations use length L, field V/L and current epsilon mu V^2/L^3.
# Diffusion calculations use length L and voltage kT/q.

import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros


def integrate_drift(current, entrance=1e-3, fixed=0.0, saturation=0.0):
    """Return exit field, voltage and transit time in drift units.

    fixed is background charge opposite in sign to the carriers, such as
    donors for electrons; filled traps enter as negative values.
    saturation is mu V/(L v_sat), with v = mu E/(1 + mu E/v_sat).
    """
    def rhs(position, state):
        field = state[0]
        inverse_speed = 1.0 / field + saturation
        return [current * inverse_speed - fixed, field, inverse_speed]

    solution = solve_ivp(rhs, (0.0, 1.0), [entrance, 0.0, 0.0],
                         method="DOP853", rtol=1e-9, atol=1e-11)
    assert solution.success
    return solution.y[:, -1]


def find_current(entrance=1e-3, fixed=0.0, saturation=0.0):
    """Find the scaled current that gives unit voltage."""
    return brentq(
        lambda current: integrate_drift(
            current, entrance, fixed, saturation)[1] - 1.0,
        1e-4, 5.0, xtol=1e-10)


def shoot_diffusion(shift, current, contact_density):
    """Integrate from exit to entrance; return width minus one and voltage."""
    log_contact = np.log(contact_density)
    exit_field = np.sqrt(2 * (contact_density + current * (1 - shift)))

    def rhs(distance, state):
        field, log_density, voltage = state
        return [-np.exp(log_density),
                -field + current * np.exp(-log_density), field]

    def reaches_contact(distance, state):
        return state[1] - log_contact

    reaches_contact.terminal = True
    reaches_contact.direction = 1
    solution = solve_ivp(rhs, (0.0, 1.5), [exit_field, log_contact, 0.0],
                         method="LSODA", rtol=1e-7, atol=1e-8,
                         events=reaches_contact)
    assert solution.status == 1
    return solution.t[-1] - 1.0, solution.y[2, -1]


def diffusion_ratio(thermal_voltage_ratio, contact_density):
    """Full drift-diffusion current divided by the diffusion-free law."""
    ratio = 1.0
    for _ in range(12):
        current = 9 / 8 * thermal_voltage_ratio**2 * ratio
        shift = brentq(
            lambda trial: shoot_diffusion(trial, current, contact_density)[0],
            0.0, 0.5, xtol=1e-7)
        voltage = shoot_diffusion(shift, current, contact_density)[1]
        ratio = current / (9 / 8 * voltage**2)
        if abs(voltage / thermal_voltage_ratio - 1) < 1e-4:
            return ratio
    raise AssertionError("the drift-diffusion voltage did not converge")


# The law, its profiles and the role of the entrance field.
current_zero = find_current()
exit_field, _, transit = integrate_drift(current_zero)
assert abs(current_zero - 9 / 8) < 1e-5
assert abs(exit_field - 3 / 2) < 1e-5
# The small nonzero starting field shortens the transit by about 0.001.
assert abs(transit - 4 / 3) < 2e-3
current_half = find_current(entrance=0.5)
formula_voltage = ((0.5**2 + 2 * current_half)**1.5 - 0.5**3) \
    / (3 * current_half)
assert abs(formula_voltage - 1) < 1e-7
current_high = find_current(entrance=0.8)
assert current_high < current_half < current_zero

# Rough Ga2O3 parameters and chosen operating conditions, in SI units.
q = const.e
temperature = 300.0
relative_permittivity = 10.0
epsilon = relative_permittivity * const.epsilon_0
mobility = 100e-4
thickness = 5e-6
voltage = 20.0
contact_density = 1e24
fixed_density = 1e20
saturation_speed = 1.5e5
effective_mass_ratio = 0.28
breakdown_field = 3e8
heat_capacity = 3e6
pulse_length = 100e-9
oxide_barrier = 3.1

thermal_voltage = const.k * temperature / q
current_density = 9 * epsilon * mobility * voltage**2 / (8 * thickness**3)
mean_field = voltage / thickness
maximum_field = 1.5 * mean_field
density_scale = epsilon * voltage / (q * thickness**2)
transit_time = 4 * thickness**2 / (3 * mobility * voltage)

# Full drift-diffusion calculation with the same contact density throughout.
scaled_contact = contact_density * q * thickness**2 \
    / (epsilon * thermal_voltage)
test_voltages = [2.0, 20.0, 200.0]
diffusion_ratios = [diffusion_ratio(value / thermal_voltage, scaled_contact)
                    for value in test_voltages]
airy_zero = abs(ai_zeros(1)[0][0])
airy_excesses = []
for value in test_voltages:
    scaled_current = 9 / 8 * (value / thermal_voltage)**2
    airy_excesses.append(3 * (airy_zero * (2 / scaled_current)**(1 / 3)
                              - np.sqrt(2 / scaled_contact)))
excesses = [ratio - 1 for ratio in diffusion_ratios]
assert excesses[0] > excesses[1] > excesses[2] > 0
assert excesses[2] < 0.03
# The Airy estimate omits higher powers and logarithmic contact terms.
for index in (1, 2):
    assert abs(airy_excesses[index] / excesses[index] - 1) < 0.15

# Fixed charge and velocity saturation, each taken alone.
fixed_scaled = fixed_density / density_scale
saturation_scaled = mobility * mean_field / saturation_speed
donor_ratio = find_current(fixed=fixed_scaled) / current_zero
trap_ratio = find_current(fixed=-fixed_scaled) / current_zero
saturation_ratio = find_current(saturation=saturation_scaled) / current_zero
assert trap_ratio < 1 < donor_ratio
assert saturation_ratio < 1
near_blocking = find_current(fixed=-1.98)
halfway_blocking = find_current(fixed=-1.0)
assert 0 < near_blocking < 0.02 < halfway_blocking < current_zero

# Other size estimates for the example.
conduction_states = 2 * (2 * np.pi * effective_mass_ratio * const.m_e
                         * const.k * temperature / const.h**2)**1.5
pulse_heating = current_density * voltage * pulse_length \
    / (thickness * heat_capacity)
richardson = 4 * np.pi * const.m_e * q * const.k**2 / const.h**3
oxide_supply = richardson * temperature**2 \
    * np.exp(-oxide_barrier / thermal_voltage)

print("TESTS IN SCALED UNITS")
print(f"Current from numerical integration: {current_zero:.6f}")
print(f"Current with entrance field 0.5 V/L: {current_half:.5f}")
print(f"Current with entrance field 0.8 V/L: {current_high:.5f}")
print(f"Exit field from numerical integration: {exit_field:.6f} V/L")
print(f"Transit time from integration: {transit:.4f} L^2/(mu V)")
print("EXAMPLE: ROUGH Ga2O3 PARAMETERS")
print(f"Temperature: {temperature:.0f} K")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Thickness: {thickness * 1e6:.1f} um")
print(f"Voltage: {voltage:.1f} V")
print(f"Contact electron density: {contact_density / 1e6:.2e} cm^-3")
print(f"Current density from the law: {current_density / 1e4:.1f} A/cm2")
print(f"Mean field: {mean_field / 1e8:.4f} MV/cm")
print(f"Drift-only exit field: {maximum_field / 1e8:.4f} MV/cm")
print(f"Drift-only mean electron density: {1.5 * density_scale / 1e6:.3e} cm^-3")
print(f"Drift-only exit electron density: {0.75 * density_scale / 1e6:.3e} cm^-3")
print(f"Drift-only transit time: {transit_time * 1e12:.1f} ps")
print("DIFFUSION")
print(f"Thermal voltage kT/q: {thermal_voltage * 1e3:.3f} mV")
print(f"Magnitude of first Airy zero: {airy_zero:.5f}")
for value, excess, estimate in zip(test_voltages, excesses, airy_excesses):
    print(f"At {value:.0f} V, full current excess: {100 * excess:.2f} %")
    print(f"At {value:.0f} V, Airy estimate: {100 * estimate:.2f} %")
print(f"Full drift-diffusion current at 20 V: "
      f"{current_density * diffusion_ratios[1] / 1e4:.1f} A/cm2")
print("OTHER NEGLECTED EFFECTS, EACH TAKEN ALONE")
print(f"Donor or filled-trap density: {fixed_density / 1e6:.1e} cm^-3")
print(f"Current change from donors: {100 * (donor_ratio - 1):.1f} %")
print(f"Current change from filled traps: {100 * (trap_ratio - 1):.1f} %")
print(f"Trapped density that stops drift current: "
      f"{2 * density_scale / 1e6:.3e} cm^-3")
print(f"Drift-only scaled current at 99 % of that density: {near_blocking:.5f}")
print(f"Rough saturation speed: {saturation_speed * 100:.1e} cm/s")
print(f"Current change from saturation: {100 * (saturation_ratio - 1):.1f} %")
print(f"Rough breakdown field: {breakdown_field / 1e8:.1f} MV/cm")
print(f"Drift-only exit field / breakdown field: {maximum_field / breakdown_field:.3f}")
print(f"Rough effective mass: {effective_mass_ratio:.2f} electron masses")
print(f"Contact density / band density of states: "
      f"{contact_density / conduction_states:.3f}")
print(f"Rough heat capacity: {heat_capacity / 1e6:.1f} J/(cm3 K)")
print(f"Pulse length: {pulse_length * 1e9:.0f} ns")
print(f"Mean heating in the pulse, no diffusion or heat loss: {pulse_heating:.2f} K")
print("CONTRAST: DARK CONTACT TO SiO2")
print(f"Rough electron barrier: {oxide_barrier:.1f} eV")
print(f"Zero-field thermionic supply: {oxide_supply / 1e4:.1e} A/cm2")
print("finished without a failed check")
```

Output:

```
TESTS IN SCALED UNITS
Current from numerical integration: 1.124999
Current with entrance field 0.5 V/L: 0.80801
Current with entrance field 0.8 V/L: 0.37165
Exit field from numerical integration: 1.499999 V/L
Transit time from integration: 1.3324 L^2/(mu V)
EXAMPLE: ROUGH Ga2O3 PARAMETERS
Temperature: 300 K
Relative permittivity: 10.0
Mobility: 100 cm2/Vs
Thickness: 5.0 um
Voltage: 20.0 V
Contact electron density: 1.00e+18 cm^-3
Current density from the law: 318.8 A/cm2
Mean field: 0.0400 MV/cm
Drift-only exit field: 0.0600 MV/cm
Drift-only mean electron density: 6.632e+14 cm^-3
Drift-only exit electron density: 3.316e+14 cm^-3
Drift-only transit time: 166.7 ps
DIFFUSION
Thermal voltage kT/q: 25.852 mV
Magnitude of first Airy zero: 2.33811
At 2 V, full current excess: 56.66 %
At 2 V, Airy estimate: 46.48 %
At 20 V, full current excess: 10.20 %
At 20 V, Airy estimate: 9.76 %
At 200 V, full current excess: 1.78 %
At 200 V, Airy estimate: 1.85 %
Full drift-diffusion current at 20 V: 351.3 A/cm2
OTHER NEGLECTED EFFECTS, EACH TAKEN ALONE
Donor or filled-trap density: 1.0e+14 cm^-3
Current change from donors: 15.3 %
Current change from filled traps: -14.8 %
Trapped density that stops drift current: 8.842e+14 cm^-3
Drift-only scaled current at 99 % of that density: 0.00314
Rough saturation speed: 1.5e+07 cm/s
Current change from saturation: -16.4 %
Rough breakdown field: 3.0 MV/cm
Drift-only exit field / breakdown field: 0.020
Rough effective mass: 0.28 electron masses
Contact density / band density of states: 0.269
Rough heat capacity: 3.0 J/(cm3 K)
Pulse length: 100 ns
Mean heating in the pulse, no diffusion or heat loss: 0.43 K
CONTRAST: DARK CONTACT TO SiO2
Rough electron barrier: 3.1 eV
Zero-field thermionic supply: 9.0e-46 A/cm2
finished without a failed check
```
